# Edge-State Probability in the First Cell of an Alternating Chain: verification in Python

```python
"""Edge state of a semi-infinite alternating chain.

Result under test: with terminal hopping t1, next hopping t2 and r = t1/t2 < 1,
the edge state lies on the terminal sublattice A, has the A site energy, and
has probability 1 - r**2 in the first two-site cell (3/4 for r = 1/2).
The example is a row of quantum wells with alternating barrier thicknesses.
Lengths are in nm and energies in eV inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def chain_states(sites, t1, t2, energy_a=0.0, energy_b=0.0):
    """Diagonalize a finite chain that starts on A with the bond t1."""
    onsite = np.where(np.arange(sites) % 2 == 0, energy_a, energy_b)
    bonds = np.where(np.arange(sites - 1) % 2 == 0, -t1, -t2)
    return eigh_tridiagonal(onsite.astype(float), bonds.astype(float))


# Edge-state profile from diagonalization, with unequal site energies.
for ratio in (0.3, 0.5, 0.8):
    energies, vectors = chain_states(121, ratio, 1.0, 0.3, -0.2)
    edge = np.argmin(abs(energies - 0.3))
    probability = vectors[:, edge] ** 2
    assert abs(energies[edge] - 0.3) < 1e-10
    assert probability[1::2].sum() < 1e-10
    assert abs(probability[:2].sum() - (1 - ratio**2)) < 1e-9

# With equal site energies every other state lies inside the two bands.
energies, vectors = chain_states(121, 0.5, 1.0)
order = np.argsort(abs(energies))
others = abs(energies[order[1:]])
assert others.min() > 0.5 - 1e-10 and others.max() < 1.5 + 1e-10
assert others.min() < 0.505
edge_vector = vectors[:, order[0]]
assert np.allclose(edge_vector[2:12:2] / edge_vector[0:10:2], -0.5, atol=1e-9)
cell_probability = [np.sum(edge_vector[2*n:2*n + 2] ** 2) for n in range(4)]

# Interchanged bonds: the mid-gap state leaves this end.
energies, vectors = chain_states(121, 1.0, 0.5)
swapped = np.sum(vectors[:2, np.argmin(abs(energies))] ** 2)
assert swapped < 1e-9

# A short odd chain has a slightly larger first-cell probability.
energies, vectors = chain_states(7, 0.5, 1.0)
short_odd = np.sum(vectors[:2, np.argmin(abs(energies))] ** 2)
assert abs(short_odd - 0.75 / (1 - 0.5**8)) < 1e-10

# At this ratio a 20-site chain mixes the states of its two ends.
energies, vectors = chain_states(20, 0.5, 1.0)
pair = np.argsort(abs(energies))[:2]
even_weights = np.sum(vectors[:2, pair] ** 2, axis=0)
assert np.all(abs(even_weights - 0.375) < 1e-3)

# Quantum-well example: rough typical inputs for CdTe wells.
mass_ratio = 0.10
barrier_height = 0.20
well_width = 6.0
thin_barrier = 3.0
monolayer = 0.32
relative_permittivity = 10.0
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18


def well_states(wells, barriers, count, field=0.0, step=0.05):
    """Solve the continuous well problem on a grid; field is in V/nm."""
    margin = 12.0
    lefts = margin + np.concatenate(
        ([0.0], np.cumsum(np.array(wells[:-1]) + np.array(barriers))))
    rights = lefts + np.array(wells)
    points = int(np.ceil((rights[-1] + margin) / step))
    position = (np.arange(points) + 0.5) * step
    covered = np.zeros(points)
    for left, right in zip(lefts, rights):
        overlap = (np.minimum(position + step/2, right)
                   - np.maximum(position - step/2, left))
        covered += np.clip(overlap, 0, step) / step
    potential = barrier_height * (1 - covered)
    potential += field * (position - (lefts[0] + rights[0]) / 2)
    levels, waves = eigh_tridiagonal(
        potential + 2 * kinetic / step**2,
        np.full(points - 1, -kinetic / step**2),
        select="i", select_range=(0, count - 1))
    return position, levels, waves, rights


def pair_hopping(barrier, step=0.05):
    """Half the splitting of two equal wells."""
    levels = well_states([well_width] * 2, [barrier], 2, step=step)[1]
    return (levels[1] - levels[0]) / 2


# Grid checks: wall matching for one well, and a halved step for a pair.
single_level = well_states([well_width], [], 1)[1][0]


def wall_matching(energy):
    wave_number = np.sqrt(energy / kinetic)
    decay = np.sqrt((barrier_height - energy) / kinetic)
    return wave_number * well_width - 2 * np.arctan(decay / wave_number)


matched_level = brentq(wall_matching, 1e-6, barrier_height - 1e-6)
assert abs(single_level - matched_level) < 2e-4
strong = pair_hopping(thin_barrier)
assert abs(strong / pair_hopping(thin_barrier, 0.025) - 1) < 0.01

thick_barrier = brentq(lambda b: pair_hopping(b) / strong - 0.5,
                       thin_barrier, 6.0, xtol=1e-6)
weak = pair_hopping(thick_barrier)
well_count = 21
barriers = [thick_barrier, thin_barrier] * (well_count // 2)


def first_cell_state(wells, field=0.0):
    """Of the lowest well_count states, find the one most in the first cell."""
    position, levels, waves, rights = well_states(
        wells, barriers, well_count, field)
    inside = position < rights[1] + thin_barrier / 2
    weights = np.sum(waves[inside] ** 2, axis=0)
    index = int(np.argmax(weights))
    return weights[index], index, levels


equal_wells = [well_width] * well_count
continuum_weight, edge_index, levels = first_cell_state(equal_wells)
assert edge_index == well_count // 2
# Tolerance allows for overlap and distant hopping absent from the chain.
assert abs(continuum_weight - 0.75) < 0.03
model_levels = chain_states(well_count, weak, strong)[0]
continuum_gap = levels[edge_index + 1] - levels[edge_index - 1]
model_gap = model_levels[edge_index + 1] - model_levels[edge_index - 1]
assert abs(continuum_gap / model_gap - 1) < 0.15

wide_end = [well_width + monolayer] + equal_wells[1:]
wide_end_weight = first_cell_state(wide_end)[0]
wide_level = well_states([well_width + monolayer], [], 1)[1][0]
low_field_weight = first_cell_state(equal_wells, 1e-5)[0]
high_field_weight = first_cell_state(equal_wells, 1e-4)[0]
ratio_thicker = pair_hopping(thick_barrier + monolayer) / strong
ratio_thinner = pair_hopping(thick_barrier - monolayer) / strong
period = 2 * well_width + thick_barrier + thin_barrier
spacing = well_width + thin_barrier
coulomb = const.e / (4 * np.pi * const.epsilon_0
                     * relative_permittivity * spacing * 1e-9)
thermal = const.k / const.e

print("IDEAL CHAIN, hopping ratio 1/2")
for number, value in enumerate(cell_probability, 1):
    print(f"probability in cell {number}: {value:.6f}")
print(f"first cell, bonds interchanged: {swapped:.1e}")
print(f"first cell, 7-site chain: {short_odd:.6f}")
print(f"first cell, 20-site chain, each state: {even_weights[0]:.4f}")
print("QUANTUM WELLS, rough CdTe inputs")
print(f"electron mass / free mass: {mass_ratio:.2f}")
print(f"barrier height: {barrier_height:.2f} eV")
print(f"well width: {well_width:.1f} nm")
print(f"thin barrier: {thin_barrier:.1f} nm")
print(f"thick barrier found: {thick_barrier:.2f} nm")
print(f"length of one cell: {period:.2f} nm")
print(f"single-well level: {single_level*1e3:.2f} meV")
print(f"terminal hopping t1: {weak*1e3:.3f} meV")
print(f"next hopping t2: {strong*1e3:.3f} meV")
print(f"hopping ratio: {weak/strong:.4f}")
print(f"infinite-chain gap 2(t2-t1): {2e3*(strong-weak):.2f} meV")
print(f"number of wells in continuum test: {well_count}")
print(f"21-well gap, hopping model: {model_gap*1e3:.2f} meV")
print(f"21-well gap, continuum: {continuum_gap*1e3:.2f} meV")
print(f"first-cell probability, continuum: {continuum_weight:.4f}")
print("SIZE OF NEGLECTED EFFECTS")
print(f"monolayer thickness, rough: {monolayer:.2f} nm")
print(f"ratio, thick barrier +1 monolayer: {ratio_thicker:.3f}")
print(f"first cell for that ratio: {1-ratio_thicker**2:.3f}")
print(f"ratio, thick barrier -1 monolayer: {ratio_thinner:.3f}")
print(f"first cell for that ratio: {1-ratio_thinner**2:.3f}")
print(f"level shift, well +1 monolayer: "
      f"{(wide_level-single_level)*1e3:.2f} meV")
print(f"first cell, end well +1 monolayer: {wide_end_weight:.3f}")
print(f"energy step per cell at 1 kV/cm: {period*1e-4*1e3:.2f} meV")
print(f"first cell at 0.1 kV/cm, energy rising inward: {low_field_weight:.3f}")
print(f"first cell at 1 kV/cm, energy rising inward: {high_field_weight:.3f}")
print(f"thermal energy at 4 K: {4*thermal*1e3:.2f} meV")
print(f"thermal energy at 300 K: {300*thermal*1e3:.1f} meV")
print(f"relative permittivity, rough: {relative_permittivity:.0f}")
print(f"electron-hole distance: {spacing:.1f} nm")
print(f"point-charge Coulomb energy at that distance: {coulomb*1e3:.1f} meV")
print("tests ok")
```

Printed output:

```
IDEAL CHAIN, hopping ratio 1/2
probability in cell 1: 0.750000
probability in cell 2: 0.187500
probability in cell 3: 0.046875
probability in cell 4: 0.011719
first cell, bonds interchanged: 5.6e-37
first cell, 7-site chain: 0.752941
first cell, 20-site chain, each state: 0.3750
QUANTUM WELLS, rough CdTe inputs
electron mass / free mass: 0.10
barrier height: 0.20 eV
well width: 6.0 nm
thin barrier: 3.0 nm
thick barrier found: 4.10 nm
length of one cell: 19.10 nm
single-well level: 47.64 meV
terminal hopping t1: 1.877 meV
next hopping t2: 3.753 meV
hopping ratio: 0.5000
infinite-chain gap 2(t2-t1): 3.75 meV
number of wells in continuum test: 21
21-well gap, hopping model: 4.05 meV
21-well gap, continuum: 4.03 meV
first-cell probability, continuum: 0.7518
SIZE OF NEGLECTED EFFECTS
monolayer thickness, rough: 0.32 nm
ratio, thick barrier +1 monolayer: 0.408
first cell for that ratio: 0.833
ratio, thick barrier -1 monolayer: 0.612
first cell for that ratio: 0.625
level shift, well +1 monolayer: -3.16 meV
first cell, end well +1 monolayer: 0.355
energy step per cell at 1 kV/cm: 1.91 meV
first cell at 0.1 kV/cm, energy rising inward: 0.751
first cell at 1 kV/cm, energy rising inward: 0.604
thermal energy at 4 K: 0.34 meV
thermal energy at 300 K: 25.9 meV
relative permittivity, rough: 10
electron-hole distance: 9.0 nm
point-charge Coulomb energy at that distance: 16.0 meV
tests ok
```
